# Roothaan Iteration: Alternating Minimization, Two-Cycles and the Level Shift

A closed-shell molecule is treated in a finite, real, orthonormal basis of $n$ functions, with $N<n$ doubly occupied orbitals. Its state is a matrix in

$$\mathcal P=\{D: D=D^T=D^2,\ \mathrm{Tr}\,D=N\},$$

the projector on the occupied orbitals. The Hartree–Fock electronic energy and Fock matrix are

$$W(D)=2\,\mathrm{Tr}(hD)+\mathrm{Tr}(G(D)D),\qquad F(D)=h+G(D),$$

$$G(D)_{pq}=\sum_{rs}\left[2(pq|rs)-(pr|qs)\right]D_{rs}.$$

Roothaan iteration takes for $D_{k+1}$ the projector on the $N$ lowest eigenvectors of $F(D_k)$, the *aufbau* projector. The problem is to find what this iteration minimizes, how it can end, and what a level shift changes. Hartree atomic units are used, and $\|A\|^2=\mathrm{Tr}(A^TA)$.

## (a) Which energy does one step minimize?

**Find a function of two density matrices that each Roothaan step minimizes in one argument, and bound from below the cost of any other choice.**

The map $G$ is linear. It is also symmetric: in

$$\mathrm{Tr}(G(A)B)=\sum_{pqrs}B_{pq}A_{rs}\left[2(pq|rs)-(pr|qs)\right]$$

the bracket is unchanged when the pairs $pq$ and $rs$ are exchanged, since the orbitals are real. Hence $\mathrm{Tr}(G(A)B)=\mathrm{Tr}(AG(B))$, and

$$\mathcal E(D,D')=\mathrm{Tr}(hD)+\mathrm{Tr}(hD')+\mathrm{Tr}(G(D)D')$$

satisfies $\mathcal E(D,D')=\mathcal E(D',D)$ and $\mathcal E(D,D)=W(D)$. For fixed $D$,

$$\mathcal E(D,D')=\mathrm{Tr}(hD)+\mathrm{Tr}(F(D)D'),$$

so only the last term depends on $D'$.

To minimize it, let $H$ be a symmetric matrix with ordered eigenvalues $\varepsilon_p$, aufbau projector $P_0$ and gap $\gamma=\varepsilon_{N+1}-\varepsilon_N\ge0$. In the eigenbasis of $H$, a matrix $D\in\mathcal P$ has diagonal elements $0\le d_p\le1$ with sum $N$. The occupation moved above the gap is therefore

$$q=\sum_{a>N}d_a=\sum_{i\le N}(1-d_i).$$

Replacing each upper level by $\varepsilon_{N+1}$ and each lower one by $\varepsilon_N$ gives

$$\mathrm{Tr}\,H(D-P_0)=\sum_{a>N}\varepsilon_a d_a-\sum_{i\le N}\varepsilon_i(1-d_i)\ge\gamma q.$$

Since $D^2=D$ and $P_0^2=P_0$,

$$\|D-P_0\|^2=2N-2\,\mathrm{Tr}(DP_0)=2\sum_{i\le N}(1-d_i)=2q.$$

Together these give the gap lemma,

$$\mathrm{Tr}\,H(D-P_0)\ge\frac{\gamma}{2}\|D-P_0\|^2. \tag{1}$$

With $H=F(D_k)$ it shows that $D_{k+1}$ minimizes $\mathcal E(D_k,\cdot)$. By symmetry, the next step keeps $D_{k+1}$ and replaces $D_k$ by the best partner $D_{k+2}$. Roothaan iteration is thus alternating minimization of $\mathcal E$. This need not reach the global minimum of $\mathcal E$, and it is not minimization of $W$, which is $\mathcal E$ restricted to equal arguments.

The argument uses the linearity of $G$. It covers Hartree–Fock theory and the simpler model left when the exchange integrals $(pr|qs)$ are dropped from $G$. A Kohn–Sham matrix with a general exchange-correlation potential is not an affine function of $D$, and the proof does not apply to it.

## (b) How much does the auxiliary energy fall?

**Show that $D_{k+2}-D_k\to0$, stating the condition needed.**

Write $\mathcal E_k=\mathcal E(D_k,D_{k+1})$ and $s_k=\|D_{k+2}-D_k\|$, and let $\gamma_k$ be the gap of $F(D_k)$. Symmetry of $\mathcal E$, then (1) with $H=F(D_{k+1})$ and $P_0=D_{k+2}$, give

$$\mathcal E_k-\mathcal E_{k+1}=\mathcal E(D_{k+1},D_k)-\mathcal E(D_{k+1},D_{k+2})$$

$$=\mathrm{Tr}\,F(D_{k+1})(D_k-D_{k+2})\ge\frac{\gamma_{k+1}}{2}s_k^2. \tag{2}$$

Assume now that all gaps obey $\gamma_k\ge\gamma>0$. The set $\mathcal P$ is closed and bounded, so the continuous function $\mathcal E$ has a lower bound on it. The decreasing sequence $\mathcal E_k$ then has a limit $\mathcal E_\infty$, and summing (2) yields

$$\sum_k s_k^2\le\frac{2}{\gamma}(\mathcal E_0-\mathcal E_\infty)<\infty .$$

Thus $s_k\to0$. Nothing has been said about the one-step change $D_{k+1}-D_k$, which may remain large.

## (c) Do the even and odd iterates converge?

**Strengthen $s_k\to0$ to convergence, and classify the limits.**

Steps that tend to zero can still add up to an endless drift, for instance along a family of rotated solutions. To exclude this, the remaining energy is compared with the gradient.

A rotation of $D$ generated by an antisymmetric $X$ changes it by $[X,D]$, which has only occupied–empty blocks. The gradient of $\mathrm{Tr}(FD)$ on $\mathcal P$ is therefore the occupied–empty part of $F$. The commutator $[F,D]$ contains the same blocks up to sign, so the gradient has norm $\|[F,D]\|$.

At $(D_k,D_{k+1})$ the gradient of $\mathcal E$ in the second argument vanishes, because $D_{k+1}$ commutes with $F(D_k)$. In the first argument, $D_{k+2}$ commutes with $F(D_{k+1})$ and may be subtracted:

$$\|[F(D_{k+1}),D_k]\|=\|[F(D_{k+1}),D_k-D_{k+2}]\|\le2Ms_k, \tag{3}$$

where $M$ is the largest operator norm of $F(D)$ on $\mathcal P$.

One theorem is used without proof, the Łojasiewicz inequality. If $f$ is a real-analytic function on a real-analytic manifold and $z_*$ is a critical point, there are a neighbourhood of $z_*$ and constants $\kappa>0$, $0<\theta\le\frac12$ such that

$$|f(z)-f(z_*)|^{1-\theta}\le\kappa\|\mathrm{grad} f(z)\|$$

in that neighbourhood. It applies to the polynomial $\mathcal E$ on $\mathcal P\times\mathcal P$.

By (3), every accumulation point of the pairs $(D_k,D_{k+1})$ is critical, and $\mathcal E=\mathcal E_\infty$ there. These points form a compact set, so finitely many of the neighbourhoods cover it. The smallest $\theta$ and largest $\kappa$ then serve for all large $k$, where the energy differences are below one.

Set $e_k=\mathcal E_k-\mathcal E_\infty\ge0$. If some $e_k=0$, (2) makes all later $s_k$ vanish and the claim holds. Otherwise $e_k^{1-\theta}\le2\kappa Ms_k$, so $s_k>0$. Concavity of $x^\theta$, followed by (2), gives

$$e_k^\theta-e_{k+1}^\theta\ge\theta e_k^{\theta-1}(e_k-e_{k+1})\ge\frac{\theta}{2\kappa Ms_k}\,\frac{\gamma s_k^2}{2}=\frac{\theta\gamma}{4\kappa M}s_k .$$

The left side telescopes, so $\sum_k s_k<\infty$. The even iterates therefore converge to some $A$ and the odd ones to some $B$. Eigenvalues are continuous, so $F(A)$ and $F(B)$ keep a gap of at least $\gamma$, and across a gap the aufbau projector is continuous too. Hence

$$B=\text{aufbau of }F(A),\qquad A=\text{aufbau of }F(B).$$

If $A=B$, the iteration has converged to an aufbau Hartree–Fock solution. If $A\ne B$, it ends in a two-cycle, and neither member is an aufbau solution: if $A$ were the aufbau projector of $F(A)$, it would equal $B$.

## (d) What does a level shift guarantee?

**Replace $F(D_k)$ by $H_k=F(D_k)-bD_k$, which lowers the currently occupied orbitals by $b$. Find a shift that forces convergence.**

The shift replaces $G(D)$ by $G(D)-bD$, which is still linear and symmetric, so (a)–(c) carry over. The auxiliary energy gains

$$-b\,\mathrm{Tr}(DD')=\frac b2\|D-D'\|^2-bN,$$

a penalty on the difference between successive matrices. For equal arguments it is the constant $-bN$, so the stationary points of $W$ do not move.

To exclude two-cycles, follow $W$ itself. Let $\Delta_k=D_{k+1}-D_k$, let $\gamma_k\ge0$ now be the gap of $H_k$, and let $g$ be the maximum of $\mathrm{Tr}(G(A)A)/\|A\|^2$ over nonzero symmetric traceless matrices $A$, the space that contains $\Delta_k$. It is the largest eigenvalue of $G$ projected onto that space. Expanding the quadratic energy,

$$W(D_{k+1})-W(D_k)=2\,\mathrm{Tr}(F(D_k)\Delta_k)+\mathrm{Tr}(G(\Delta_k)\Delta_k).$$

The last term is at most $g\|\Delta_k\|^2$. For the first, (1) with $H=H_k$ gives $\mathrm{Tr}(H_k\Delta_k)\le-\frac12\gamma_k\|\Delta_k\|^2$, and

$$\mathrm{Tr}(D_k\Delta_k)=\mathrm{Tr}(D_kD_{k+1})-N=-\tfrac12\|\Delta_k\|^2 .$$

Since $F(D_k)=H_k+bD_k$, it follows that $\mathrm{Tr}(F(D_k)\Delta_k)\le-\frac12(\gamma_k+b)\|\Delta_k\|^2$, and

$$W(D_{k+1})\le W(D_k)-(b+\gamma_k-g)\|\Delta_k\|^2. \tag{4}$$

Take $b\ge0$ and $b>g$. Then $W$ falls whenever the matrix changes, which a two-cycle cannot satisfy. No gap assumption is needed; if levels are degenerate, any choice of lowest eigenvectors will do.

Convergence follows as in (c). Because $D_k$ commutes with itself and $D_{k+1}$ with $H_k$,

$$\|[F(D_k),D_k]\|=\|[H_k,D_k-D_{k+1}]\|\le2M_b\|\Delta_k\|,$$

with $M_b$ the largest operator norm of $F(D)-bD$ on $\mathcal P$. The gradient of $W$ is twice the occupied–empty part of $F$, so its norm is at most $4M_b\|\Delta_k\|$. With $w_k=W(D_k)-W_\infty$, where $W_\infty$ is the limit of the energies, the same concavity argument gives

$$w_k^\theta-w_{k+1}^\theta\ge\frac{\theta(b-g)}{4\kappa M_b}\|\Delta_k\| .$$

Hence $\sum_k\|\Delta_k\|<\infty$, and the whole sequence converges to a $D_*$ with $[F(D_*),D_*]=0$.

This is a stationary point, not necessarily the ground state. In the limit $D_*$ is an aufbau projector of $F(D_*)-bD_*$, so an occupied level of $F(D_*)$ may lie above an empty one by as much as $b$.

The price is speed. For $b$ large compared with the spread of the levels of $F$, first-order perturbation theory mixes an occupied orbital $i$ with an empty orbital $a$ by approximately $-F_{ai}/b$. The step is then $\Delta_k\approx-\mathrm{grad}\,W/(2b)$: steepest descent with a step length proportional to $1/b$.

## (e) Where is the threshold in a solvable case?

**Two sites with hopping $t>0$ and on-site repulsion $U>2t$ hold one electron pair. Find the polarity-reversing two-cycles, the smallest shift that makes the bonding state stable, and a case where the shift leads to the wrong state.**

The density matrix and the mean-field coupling are

$$D=\frac12\begin{pmatrix}1+z&x\\x&1-z\end{pmatrix},\quad x^2+z^2=1,\qquad G(D)=U\begin{pmatrix}D_{11}&0\\0&D_{22}\end{pmatrix}.$$

Here $x$ is the bond order and $z$ the polarity. On traceless matrices $G$ has eigenvalues $U$ and $0$, so $g=U$. With $h_{12}=-t$ and zero site energies,

$$F-bD=\text{const}+\frac12\begin{pmatrix}(U-b)z&-(2t+bx)\\-(2t+bx)&-(U-b)z\end{pmatrix}.$$

Its lower eigenvector defines the next state:

$$x'=\frac{2t+bx}{L},\quad z'=\frac{(b-U)z}{L},\quad L=\sqrt{(2t+bx)^2+(b-U)^2z^2},$$

where $L$ is also the gap. Near the bonding state $x=1$, $z=0$, one step multiplies the polarity by

$$\lambda=\frac{b-U}{2t+b}.$$

For $b\ge0$, $\lambda<1$ always holds, while $\lambda>-1$ requires

$$b>b_c=\frac{U-2t}{2}.$$

Only polarity-reversing two-cycles are treated here. Such a cycle has $z'=-z\ne0$ and $x'=x$. The first condition gives $L=U-b$, the second $x(U-b)=2t+bx$. Thus

$$x=\frac{2t}{U-2b},\qquad |z|=\sqrt{1-\left(\frac{2t}{U-2b}\right)^2},$$

which requires $|x|<1$ and $L=U-b>0$. For $b\ge0$ this leaves two ranges: $b<b_c$, where $x>0$, and $(U+2t)/2<b<U$, where $x<0$. To see which cycle attracts, write $x=\cos\varphi$, $z=\sin\varphi$, so that $\tan\varphi'=(b-U)\sin\varphi/(2t+b\cos\varphi)$. Differentiating and using $2t+bx=x(U-b)$ at the cycle gives

$$\frac{d\varphi'}{d\varphi}=-\left(x^2+\frac{b}{U-b}\,z^2\right).$$

Its magnitude is below one for $b<U/2$ and above one for $b>U/2$. The first cycle is therefore stable and the second unstable. At $b_c$ the gap at the bonding state is $2t+b_c$, so $b_c+\gamma=2b_c+2t=U=g$. The coefficient in (4) vanishes there at the stability limit; the gap-free condition $b>g$ is more cautious, and it also excludes the unstable cycle.

Take $t=0.10$ and $U=0.50$ hartree, so that $b_c=(0.50-0.20)/2=0.15$ hartree, or 4.08 eV. Without a shift, a start at $z=0.30$ gives

$$z'=-\frac{0.15}{\sqrt{0.20^2+0.15^2}}=-0.60 .$$

The pair overreacts: charge on one site raises that site's energy, and the next step moves more charge to the other site. The cycle has $x=0.20/0.50=0.40$ and $|z|=\sqrt{0.84}=0.917$. From

$$W=-2tx+\frac U2(1+z^2),\qquad\mathcal E=-t(x+x')+\frac U2(1+zz'),$$

the energies in hartree are

- cycle: $\mathcal E=-0.08+0.25(1-0.84)=-0.04$;
- one member of the cycle: $W=-0.08+0.25(1+0.84)=0.38$;
- bonding solution: $W=\mathcal E=-0.20+0.25=0.05$.

The iteration lowers $\mathcal E$ from 0.030 to $-0.040$ while $W$ rises from 0.082 to 0.38. It succeeds at its own minimization and fails at the physical one.

From the same start, a shift of 0.14 hartree still gives a two-cycle, with $|z|=0.417$, and 0.16 hartree gives the bonding state, after 417 steps (counted until the two-step change is below $10^{-12}$). At 0.20 hartree $\lambda=-0.75$ and 90 steps suffice. At 5.0 hartree $\lambda=0.865$: the oscillation is gone, but each step removes little of the error.

The wrong state is the antibonding one, $x=-1$. Near it

$$W=2t\sqrt{1-z^2}+\frac U2(1+z^2)\approx2t+\frac U2+\left(\frac U2-t\right)z^2,$$

a local minimum when $U>2t$. With $b=0.60$ hartree, above $g$, a start at $x=-0.9$ converges to it, with $W=0.20+0.25=0.45$ hartree. The occupied level lies $2t=0.20$ hartree above the empty one, an inversion that the shift conceals.

The limit $t\to0$ qualifies what a two-cycle means. Its members become $z=\pm1$, with the pair on one site. Each then commutes with its own Fock matrix and is stationary for $W$, but it occupies the upper level. A cycle member can thus be stationary; by (c), it cannot be an aufbau solution.

## (f) How cautious is the guarantee for a molecule?

**Apply the bounds to BF$_3$ in restricted Hartree–Fock with the STO-3G basis.**

The molecule is planar with three equal bonds, set at 2.50 bohr (1.323 Å). There are 20 basis functions and 16 occupied orbitals. Diagonalizing $G$ on symmetric traceless matrices gives $g=8.91$ hartree (242.6 eV), so $b=9.0$ hartree is a guaranteed shift. Each run starts from the aufbau projector of $h$ and stops when the two-step change falls below $10^{-9}$.

- $b=0$: converged in 24 steps, smallest gap 0.369 hartree.
- $b=1.0$ hartree: converged in 58 steps, smallest gap 1.23 hartree.
- $b=9.0$ hartree: converged in 299 steps, smallest gap 9.16 hartree.

All three reach a total energy of $-318.66121$ hartree, and in each case the final matrix is an aufbau solution to within the convergence error. Inequalities (2), (3) and (4), with the shift included, were tested at every step of these runs and hold up to rounding.

For the guaranteed shift, the coefficient in (4) is at least $9.0000+9.1587-8.9138\approx9.24$ hartree, so $W$ had to fall. Without a shift, the gap stays between 0.37 and 0.86 hartree, far below $g$, so the coefficient is negative at every step and (4) promises nothing. The iteration converges all the same: $b>g$ is sufficient, not necessary. Inequality (4) charges every step with $g$, the maximum over all symmetric traceless matrices, whatever the actual $\Delta_k$ is. Here the guarantee costs about twelve times as many steps as the unshifted run with this stopping rule, and about fifteen times as many if both runs are taken to the same commutator norm, $10^{-8}$ hartree.

The energy belongs to a minimal basis, a chosen geometry and a single determinant. It omits electron correlation and relativity and is not an estimate of the measured energy. The convergence statements concern this finite-basis problem; another basis has its own $g$. In 6-31G, for example, $g=12.8$ hartree and the energy drops by 4.4 hartree, to $-323.085$ hartree. The numerical output lists the individual values.

## Table of computed values

```
Two-site model: t = 0.10, U = 0.50, g = 0.500 hartree
threshold shift = 0.150 hartree = 4.082 eV
b = 0 run: k, polarity, W(D_k), aux(D_k,D_k+1) in hartree
 0   0.30000   0.08171   0.02961
 1  -0.60000   0.18000  -0.01028
 2   0.83205   0.31214  -0.03627
 3  -0.90126   0.36641  -0.03984
 4   0.91402   0.37773  -0.04000
 5  -0.91611   0.37963  -0.04000
cycle: aux = -0.04000, W of a member = 0.38000 hartree
bonding solution: W = aux = 0.05000 hartree
shift b (hartree), steps, final |polarity|, predicted
 0.00    19 0.916515 0.916515
 0.10    54 0.745356 0.745356
 0.14   218 0.416598 0.416598
 0.16   417 0.000000 0.000000
 0.20    90 0.000000 0.000000
 0.60    15 0.000000 0.000000
shift b (hartree), measured multiplier, predicted
 0.00  -2.50000  -2.50000
 0.20  -0.75000  -0.75000
 5.00   0.86538   0.86538
trap: b = 0.60 hartree, start bond order -0.9
trap: final bond order = -1.00000, W = 0.45000 hartree
BF3: B-F = 2.50 bohr = 1.3229 angstrom
BF3: 20 basis functions, 16 occupied orbitals
BF3: g = 8.9138 hartree = 242.56 eV
BF3: total energy of the core-guess start = -315.932548 hartree
BF3, b = 0.0 hartree: converged, 24 steps
  total energy = -318.66120998 hartree
  smallest gap on the run = 0.3686 hartree
  commutator norm = 7.3e-11 hartree, distance to aufbau = 6.7e-11
BF3, b = 1.0 hartree: converged, 58 steps
  total energy = -318.66120998 hartree
  smallest gap on the run = 1.2305 hartree
  commutator norm = 4.8e-10 hartree, distance to aufbau = 4.7e-10
BF3, b = 9.0 hartree: converged, 299 steps
  total energy = -318.66120998 hartree
  smallest gap on the run = 9.1587 hartree
  commutator norm = 4.3e-09 hartree, distance to aufbau = 4.4e-09
```
